# Biquadratic Spin Coupling from Exchange Striction of Independent Bonds: a program that tests the result

```python
# Result under test: harmonic bond lengths u with exchange J0 + g*u and
# stiffness K, once integrated out, leave J0*X - B*X**2 with B = g**2/(2K).
# X = S_i.S_j on one bond, g = dJ/du, u > 0 lengthens the bond.
# omega = vibration quantum, s = spin length. Energies in eV, lengths in
# angstrom. Vibrational zero-point energy is omitted from matrix Hamiltonians.
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

J0, g, K, s, atom_mass = 0.004, -0.04, 8.0, 1.5, 52.0
kB = const.k / const.e
reduced_mass = 0.5 * atom_mass * const.atomic_mass
omega = const.hbar * math.sqrt(K * const.e / 1e-20 / reduced_mass) / const.e
B = g**2 / (2 * K)
rng = np.random.default_rng(4)


def spin_matrices(spin):
    m = spin - np.arange(int(round(2 * spin)) + 1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), plus


def on_site(op, site, count):
    out = np.eye(1)
    for k in range(count):
        out = np.kron(out, op if k == site else np.eye(len(op)))
    return out


def spin_product(spin, i, j, count):
    z, p = spin_matrices(spin)
    zi, zj = on_site(z, i, count), on_site(z, j, count)
    pi, pj = on_site(p, i, count), on_site(p, j, count)
    return zi @ zj + 0.5 * (pi @ pj.T + pi.T @ pj)


def coupled_levels(bonds, slope, quantum, nmax):
    """Levels of spins coupled to one quantum oscillator per bond."""
    a = np.diag(np.sqrt(np.arange(1, nmax)), 1)
    dim_vib = nmax ** len(bonds)
    H = np.kron(J0 * sum(bonds), np.eye(dim_vib))
    for k, X in enumerate(bonds):
        length = math.sqrt(quantum / (2 * K)) * on_site(a + a.T, k, len(bonds))
        number = on_site(a.T @ a, k, len(bonds))
        H += slope * np.kron(X, length)
        H += quantum * np.kron(np.eye(len(X)), number)
    return np.linalg.eigvalsh(H)


# Classical displacement integral by quadrature, both signs of the slope
u = np.linspace(-0.7, 0.7, 20001)
for T in (12.0, 300.0):
    for slope in (g, -g):
        def free_energy(X):
            E = (J0 + slope * u) * X + 0.5 * K * u**2
            return -kB * T * math.log(np.sum(np.exp(-E / (kB * T))))
        for X in (-s**2, -0.7, 1.3, s**2):
            got = free_energy(X) - free_energy(0.0)
            assert abs(got - (J0 * X - B * X**2)) < 1e-10

# Quantum pair of spins with a quantum vibration
pair = coupled_levels([spin_product(s, 0, 1, 2)], g, omega, 14)[:16]
formula, pair_x = [], []
for S in range(4):
    x = 0.5 * (S * (S + 1) - 2 * s * (s + 1))
    pair_x.append(x)
    formula += [J0 * x - B * x**2] * (2 * S + 1)
assert np.allclose(pair, sorted(formula), atol=1e-9, rtol=0)
half = spin_product(0.5, 0, 1, 2)
assert np.allclose(half @ half, 3 / 16 * np.eye(4) - half / 2)

# Three-spin open chain: two bonds share the middle spin
z_total = sum(np.diag(on_site(spin_matrices(s)[0], k, 3)) for k in range(3))
keep = np.where(np.abs(z_total - 0.5) < 1e-9)[0]
bonds = [spin_product(s, k, k + 1, 3)[np.ix_(keep, keep)] for k in (0, 1)]


def effective_ground(slope):
    b = slope**2 / (2 * K)
    return np.linalg.eigvalsh(sum(J0 * X - b * X @ X for X in bonds))[0]


def static_energy(v):
    H = sum((J0 + g * w) * X for w, X in zip(v, bonds))
    return np.linalg.eigvalsh(H)[0] + 0.5 * K * np.dot(v, v)


E_eff = effective_ground(g)
E_full = coupled_levels(bonds, g, omega, 8)[0]
assert abs(E_full - coupled_levels(bonds, g, omega, 7)[0]) < 1e-8
E_static = min(minimize(static_energy, start, method="Nelder-Mead",
                        options=dict(xatol=1e-9, fatol=1e-14)).fun
               for start in ([-0.02, -0.01], [-0.02, -0.02], [-0.005, -0.03]))
assert E_eff < E_full < E_static
fast = [coupled_levels(bonds, g, f * omega, 6)[0] - E_eff for f in (50, 100)]
assert abs(fast[0] / fast[1] - 2) < 0.05
ground = np.linalg.eigh(J0 * sum(bonds))[1][:, 0]
variance = sum(ground @ X @ X @ ground - (ground @ X @ ground)**2
               for X in bonds)
gap = 2 * s * J0
weak = 0.1 * g
for f in (0.05, 1.0, 20.0):
    excess = coupled_levels(bonds, weak, f * omega, 7)[0]
    excess -= effective_ground(weak)
    expected = weak**2 / (2 * K) * variance * gap / (f * omega + gap)
    assert abs(excess / expected - 1) < 0.02

# Classical tetrahedron: free search over four spins and six bond lengths
edges = [(i, j) for i in range(4) for j in range(i + 1, 4)]


def edge_products(v):
    spins = v[:12].reshape(4, 3)
    spins = s * spins / np.linalg.norm(spins, axis=1)[:, None]
    return np.array([spins[i] @ spins[j] for i, j in edges])


def tetra_energy(v):
    w = 0.01 * v[12:]
    return np.sum((J0 + g * w) * edge_products(v) + 0.5 * K * w**2) / J0


runs = [minimize(tetra_energy, rng.normal(size=18), method="BFGS")
        for _ in range(12)]
best = min(runs, key=lambda r: r.fun)
tetra_E, tetra_X, tetra_u = best.fun * J0, edge_products(best.x), 0.01 * best.x[12:]
tetra_formula = -2 * J0 * s**2 - 6 * B * s**4
assert abs(tetra_E / tetra_formula - 1) < 1e-5
assert np.all(np.abs(np.abs(tetra_X) / s**2 - 1) < 1e-3)
assert np.sum(tetra_X < 0) == 4
assert np.allclose(tetra_u, -g * tetra_X / K, atol=1e-5)
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
start = np.concatenate([directions.ravel().astype(float), np.zeros(6)])
open_E = J0 * minimize(lambda w: tetra_energy(np.concatenate([start[:12], w])),
                       np.zeros(6), method="BFGS").fun
assert abs((open_E - tetra_E) / (16 / 3 * B * s**4) - 1) < 1e-3

# Neglected: curvature of J(u), taken as J0*exp(g*u/J0). For X < 0 this law
# leaves the energy unbounded below at large shortening, so the relaxation
# energy is that of the local minimum near u = 0.
curvature = g**2 / J0
relax = {}
for X in (-s**2, s**2):
    res = minimize_scalar(
        lambda w: J0 * (math.exp(g * w / J0) - 1) * X + 0.5 * K * w**2,
        bounds=(-0.08, 0.08), method="bounded", options=dict(xatol=1e-11))
    relax[X] = res.fun
    softened = -g**2 * X**2 / (2 * (K + curvature * X))
    assert abs(res.fun / softened - 1) < 0.02

# Neglected: zero-point and thermal spread of the bond length
eta2 = (g / J0)**2 * omega / (2 * K)


def exponential_exchange(nmax):
    a = np.diag(np.sqrt(np.arange(1, nmax)), 1)
    w, V = np.linalg.eigh(math.sqrt(omega / (2 * K)) * (a + a.T))
    return J0 * (V * np.exp(g * w / J0)) @ V.T


J_op, step = exponential_exchange(40), 0.2
E = [np.linalg.eigvalsh(np.diag(omega * np.arange(40)) + X * J_op)[0]
     for X in (-step, 0.0, step)]
B_vib = -(E[0] + E[2] - 2 * E[1]) / (2 * step**2)
J_avg = J0 * math.exp(eta2 / 2)
B_series = J_avg**2 * sum(eta2**n / (math.factorial(n) * n * omega)
                          for n in range(1, 25))
assert abs(B_vib / B_series - 1) < 2e-3
B_avg = (g * J_avg / J0)**2 / (2 * K)
J_thermal = {}
for T in (12.0, 300.0):
    p = np.exp(-omega * np.arange(80) / (kB * T))
    J_thermal[T] = np.sum(p * np.diag(exponential_exchange(80))) / p.sum()
    spread = eta2 / math.tanh(omega / (2 * kB * T))
    assert abs(J_thermal[T] / (J0 * math.exp(spread / 2)) - 1) < 1e-6

# Neglected: bonds that share atoms held by site springs of stiffness 2K
ring_X = rng.uniform(-s**2, s**2, 6)


def ring_energy(v):
    x = 0.01 * v
    return np.sum(g * (np.roll(x, -1) - x) * ring_X + K * x**2) / J0


ring_min = J0 * minimize(ring_energy, np.zeros(6), method="BFGS").fun
ring_diag = -B * np.sum(ring_X**2)
ring_cross = B * np.sum(ring_X * np.roll(ring_X, -1))
assert abs(ring_min - ring_diag - ring_cross) < 1e-8

print(f"exchange J0 = {J0:.4f} eV")
print(f"exchange slope g = {g:.3f} eV/angstrom")
print(f"bond stiffness K = {K:.1f} eV/angstrom^2")
print(f"spin length s = {s:.1f}")
print(f"mass of each atom = {atom_mass:.0f} u")
print(f"vibration quantum omega = {omega:.4f} eV")
print(f"biquadratic coefficient B = {B:.6f} eV")
print(f"B s^4 = {B * s**4:.6f} eV = {B * s**4 / kB:.2f} K")
print(f"ratio B s^2 / J0 = {B * s**2 / J0:.4f}")
print(f"length change, antiparallel bond = {tetra_u.min():.5f} angstrom")
print(f"length change, parallel bond = {tetra_u.max():.5f} angstrom")
print(f"exchange gain at X=-s^2 = {-g**2 * s**4 / K:.6f} eV")
print(f"elastic cost at X=-s^2 = {g**2 * s**4 / (2 * K):.6f} eV")
for S, x in enumerate(pair_x):
    print(f"pair, total spin {S}: X = {x:.2f}, level = {pair[S**2]:.6f} eV")
print(f"tetrahedron minimum, free search = {tetra_E:.6f} eV")
print(f"tetrahedron minimum, formula = {tetra_formula:.6f} eV")
print(f"tetrahedron, all X=-s^2/3 = {open_E:.6f} eV")
print(f"collinear advantage = {open_E - tetra_E:.6f} eV")
print(f"three-spin chain, effective model = {E_eff:.7f} eV")
print(f"three-spin chain, quantum vibrations = {E_full:.7f} eV")
print(f"three-spin chain, static lengths = {E_static:.7f} eV")
print(f"chain: gap Delta to next level of same total spin = {gap:.4f} eV")
print(f"chain: summed variance of X = {variance:.4f}")
print(f"chain: retardation excess = {E_full - E_eff:.7f} eV")
print(f"chain: excess / (static - effective) = "
      f"{(E_full - E_eff) / (E_static - E_eff):.3f}")
print(f"chain: Delta/(omega+Delta) = {gap / (omega + gap):.3f}")
print(f"curvature J'' = {curvature:.3f} eV/angstrom^2")
print(f"relaxation energy, linear J = {-B * s**4:.6f} eV")
print(f"relaxation, exponential J, X=-s^2 = {relax[-s**2]:.6f} eV")
print(f"relaxation, exponential J, X=+s^2 = {relax[s**2]:.6f} eV")
print(f"rms zero-point length = {math.sqrt(omega / (2 * K)):.4f} angstrom")
print(f"eta^2 = {eta2:.4f}")
print(f"vibration-averaged J at 12 K = {J_thermal[12.0]:.6f} eV")
print(f"vibration-averaged J at 300 K = {J_thermal[300.0]:.6f} eV")
print(f"B from zero-point-averaged slope = {B_avg:.7f} eV")
print(f"B at small X with all zero-point terms = {B_vib:.7f} eV")
print(f"site springs: cross/diagonal coefficient = "
      f"{(ring_min - ring_diag) / (B * np.sum(ring_X * np.roll(ring_X, -1))) :.4f}"
      " (sign opposite)")
print("checks complete")
```

Output:

```
exchange J0 = 0.0040 eV
exchange slope g = -0.040 eV/angstrom
bond stiffness K = 8.0 eV/angstrom^2
spin length s = 1.5
mass of each atom = 52 u
vibration quantum omega = 0.0359 eV
biquadratic coefficient B = 0.000100 eV
B s^4 = 0.000506 eV = 5.87 K
ratio B s^2 / J0 = 0.0563
length change, antiparallel bond = -0.01125 angstrom
length change, parallel bond = 0.01125 angstrom
exchange gain at X=-s^2 = -0.001012 eV
elastic cost at X=-s^2 = 0.000506 eV
pair, total spin 0: X = -3.75, level = -0.016406 eV
pair, total spin 1: X = -2.75, level = -0.011756 eV
pair, total spin 2: X = -0.75, level = -0.003056 eV
pair, total spin 3: X = 2.25, level = 0.008494 eV
tetrahedron minimum, free search = -0.021037 eV
tetrahedron minimum, formula = -0.021038 eV
tetrahedron, all X=-s^2/3 = -0.018337 eV
collinear advantage = 0.002700 eV
three-spin chain, effective model = -0.0259612 eV
three-spin chain, quantum vibrations = -0.0259171 eV
three-spin chain, static lengths = -0.0258000 eV
chain: gap Delta to next level of same total spin = 0.0120 eV
chain: summed variance of X = 1.5750
chain: retardation excess = 0.0000441 eV
chain: excess / (static - effective) = 0.274
chain: Delta/(omega+Delta) = 0.251
curvature J'' = 0.400 eV/angstrom^2
relaxation energy, linear J = -0.000506 eV
relaxation, exponential J, X=-s^2 = -0.000574 eV
relaxation, exponential J, X=+s^2 = -0.000457 eV
rms zero-point length = 0.0473 angstrom
eta^2 = 0.2241
vibration-averaged J at 12 K = 0.004474 eV
vibration-averaged J at 300 K = 0.004821 eV
B from zero-point-averaged slope = 0.0001251 eV
B at small X with all zero-point terms = 0.0001325 eV
site springs: cross/diagonal coefficient = 1.0000 (sign opposite)
checks complete
```
